# Gaussian Ions and the Mean Potential in Band Alignment

The band offset between silicon and a high-k oxide is often found from three calculations. Each bulk crystal gives a band edge measured from its own mean electrostatic potential, and an interface calculation gives the difference between the two mean potentials. For that last step it is convenient to replace the point ions by smooth Gaussian charges. The problem is to find what this does to the mean potential, and whether it changes the band offset.

**Conventions.** An ion has charge $+Ze$, where $Z$ is the valence charge if a pseudopotential is used, and the electron has charge $-e$. All energies are electrostatic potential energies of an electron, so a positive ion gives a negative energy. The smeared ion has the charge density $Ze\,n(r)$ with

$$n(r)=\frac{1}{(2\pi\sigma^2)^{3/2}}\,e^{-r^2/2\sigma^2},\qquad \int n\,d^3r=1 .$$

Here $\sigma$ is the standard deviation along one Cartesian axis. The cell volume is $\Omega$. Ion positions and electron density are held fixed during the replacement; part (g) examines what happens if the density may respond.

## (a) One ion

**Find the change $u(r)$ in the electron's energy at distance $r$ from one ion when the point charge is replaced by the Gaussian.**

Divide the Gaussian into thin shells. The shell of radius $s$ carries the charge $Ze\,n(s)\,4\pi s^2ds$. By the shell theorem it acts at $r$ like a point charge at the centre if $s<r$, and gives the constant potential of its own surface if $s>r$. Its energy therefore contains $1/r$ in the first case and $1/s$ in the second.

Because $n$ is normalised, the point ion's energy can be divided into the same shells, each with the factor $1/r$. In the difference "smeared minus point" the shells with $s<r$ cancel, and the rest give

$$u(r)=\frac{Ze^2}{4\pi\varepsilon_0}\int_r^\infty 4\pi s^2 n(s)\left(\frac1r-\frac1s\right)ds .\tag{1}$$

The bracket is positive for $s>r$, so $u>0$: smearing makes the attraction weaker.

For the Gaussian, $4\pi s^2n(s)=\sqrt{2/\pi}\,(s^2/\sigma^3)\,e^{-s^2/2\sigma^2}$. The term with $1/r$ needs an integration by parts, using $s\,e^{-s^2/2\sigma^2}=-\sigma^2\,\frac{d}{ds}e^{-s^2/2\sigma^2}$:

$$\int_r^\infty s^2e^{-s^2/2\sigma^2}ds=\sigma^2 r\,e^{-r^2/2\sigma^2}+\sigma^2\int_r^\infty e^{-s^2/2\sigma^2}ds .$$

The remaining integral is $\sigma\sqrt{\pi/2}\;\mathrm{erfc}(r/\sqrt2\sigma)$. Multiplying by $\sqrt{2/\pi}/(\sigma^3r)$ gives

$$\sqrt{\frac2\pi}\,\frac{e^{-r^2/2\sigma^2}}{\sigma}+\frac1r\,\mathrm{erfc}\!\left(\frac{r}{\sqrt2\,\sigma}\right).$$

The term with $1/s$ is

$$\sqrt{\frac2\pi}\,\frac1{\sigma^3}\int_r^\infty s\,e^{-s^2/2\sigma^2}ds=\sqrt{\frac2\pi}\,\frac{e^{-r^2/2\sigma^2}}{\sigma},$$

which cancels the first piece on subtraction. Hence

$$u(r)=\frac{Ze^2}{4\pi\varepsilon_0}\,\frac{1}{r}\,\mathrm{erfc}\!\left(\frac{r}{\sqrt2\,\sigma}\right).\tag{2}$$

Near the ion $u$ grows as $1/r$, since it must remove the singularity of the point charge. At large distance it falls off as a Gaussian divided by $r^2$: several $\sigma$ away, the two ions cannot be told apart.

## (b) From one ion to the crystal

**Express the change of the cell-averaged potential energy through $u$, and state what the average is measured from.**

The potential of a lattice of bare charges is a sum of $1/r$ terms and does not converge by itself. The change does converge absolutely, because $u$ is short-ranged. With one ion per cell at the lattice points $\mathbf R$,

$$\Delta\bar U=\frac1\Omega\int_{\rm cell}\sum_{\mathbf R}u(|\mathbf r-\mathbf R|)\,d^3r .$$

In the term for $\mathbf R$, take $\mathbf r'=\mathbf r-\mathbf R$ as the new variable. The integral then runs over the cell displaced by $-\mathbf R$. As $\mathbf R$ runs over the lattice, the displaced cells fill all space once, so

$$\Delta\bar U=\frac1\Omega\int_{\text{all space}}u(r)\,d^3r .\tag{3}$$

Nothing here requires neighbouring Gaussians to stay apart, because potentials add linearly. With several ions per cell, each contributes its own integral.

The zero of energy is the vacuum outside a finite slab. There $u$ has died out, so smearing leaves the vacuum level where it was. In a cell many $\sigma$ below the surface, the missing ions beyond the surface would have contributed a negligible tail, and (3) holds.

## (c) The shift

**Evaluate (3), first for any spherical ion shape and then for the Gaussian.**

Insert (1) and exchange the order of integration. The region $s>r$ becomes $0<r<s$ for each $s$:

$$\int u\,d^3r=\frac{Ze^2}{4\pi\varepsilon_0}\int_0^\infty ds\,4\pi s^2n(s)\int_0^s4\pi r^2\left(\frac1r-\frac1s\right)dr .$$

The inner integral is $4\pi(s^2/2-s^2/3)=2\pi s^2/3$. What remains is the mean square radius $\langle r^2\rangle=\int r^2n\,d^3r$:

$$\int u\,d^3r=\frac{Ze^2}{4\pi\varepsilon_0}\,\frac{2\pi}{3}\langle r^2\rangle=\frac{Ze^2\langle r^2\rangle}{6\varepsilon_0}.\tag{4}$$

A Gaussian has variance $\sigma^2$ along each of three axes, so $\langle r^2\rangle=3\sigma^2$ and

$$\boxed{\;\Delta\bar U=\frac{Ze^2\sigma^2}{2\varepsilon_0\Omega}\;}\qquad\text{or}\qquad \Delta\bar U=\frac{2\pi Z\sigma^2}{\Omega}\ \text{ in Hartree units,}\tag{5}$$

where $e^2/4\pi\varepsilon_0=1$. For several ions $a$ per cell, $Z\sigma^2$ becomes $\sum_aZ_a\sigma_a^2$.

The form (2) gives the same result. With $x=r/\sqrt2\sigma$,

$$\int\frac{\mathrm{erfc}(r/\sqrt2\sigma)}{r}\,d^3r=4\pi\cdot2\sigma^2\int_0^\infty x\,\mathrm{erfc}\,x\,dx .$$

Integration by parts, with $\frac{d}{dx}\mathrm{erfc}\,x=-\frac{2}{\sqrt\pi}e^{-x^2}$, turns the last integral into $\frac1{\sqrt\pi}\int_0^\infty x^2e^{-x^2}dx=\frac14$. The product is $2\pi\sigma^2$.

Overlap can be tested directly. For $Z=1$ in a cube of edge 1 bohr with $\sigma=0.30$ bohr, neighbouring Gaussians overlap. Summing (2) over the lattice and averaging over the cube gives 0.565487 hartree, and $2\pi(0.30)^2$ gives the same digits.

The meaning of the width matters. If a Gaussian is written as $e^{-r^2/c^2}$, then $\sigma^2=c^2/2$ and the shift is $\pi Zc^2/\Omega$ in Hartree units. Inserting $c$ in place of $\sigma$ in (5) would double it.

## (d) A calculation that sets the mean to zero

**Periodic codes commonly drop the Fourier component at $\mathbf G=0$, so the mean is zero before and after smearing. Where has the shift gone?**

Poisson's equation gives a lattice of ions, one at the origin of each cell, the Fourier coefficients

$$U_{\mathbf G}=-\frac{Ze^2}{\varepsilon_0\Omega}\,\frac{f(G)}{G^2},$$

with $f=1$ for points and $f=e^{-G^2\sigma^2/2}$ for Gaussians. The change is

$$\Delta U_{\mathbf G}=\frac{Ze^2}{\varepsilon_0\Omega}\,\frac{1-e^{-G^2\sigma^2/2}}{G^2}\;\longrightarrow\;\frac{Ze^2\sigma^2}{2\varepsilon_0\Omega}\quad(G\to0),$$

because the numerator tends to $G^2\sigma^2/2$. The limit is (5). Dropping the $\mathbf G=0$ term subtracts this constant everywhere:

$$\Delta U_{\rm code}(\mathbf r)=\sum_{\mathbf R}u(|\mathbf r-\mathbf R|)-\Delta\bar U .$$

At a point many $\sigma$ from every ion the sum vanishes, and the potential energy there falls by $\Delta\bar U$. The shift has moved from the mean to the interstitial region.

As a test, take $Z=1$, a cube of edge 1 bohr, and widen the ions from $\sigma=0.05$ to 0.10 bohr. At the point farthest from the ions the reciprocal-space sum changes by $-0.047124$ hartree, equal to $-2\pi(0.10^2-0.05^2)$.

In a supercell that contains a slab and vacuum, a single constant is subtracted from the whole cell. It cancels in the difference between slab and vacuum, so that difference still shows the full shift (5).

## (e) The band offset

**Materials A and B meet at an interface. Does the valence-band offset depend on $\sigma$?**

Let $\epsilon_A=E_{v,A}-\bar U_A$ be the valence-band edge of bulk A measured from its own mean potential, and define $\epsilon_B$ likewise. The offset is

$$E_{v,B}-E_{v,A}=\epsilon_B-\epsilon_A+(\bar U_B-\bar U_A)_{\rm interface}.$$

The band edges come from the original Hamiltonian. The Gaussian ions enter afterwards, when the reference potential is averaged. Changing the reference from point to Gaussian ions does three things:

- $\epsilon_B$ changes by $-\Delta\bar U_B$, since its reference has risen;
- $-\epsilon_A$ changes by $+\Delta\bar U_A$;
- the interface lineup changes by $\Delta\bar U_B-\Delta\bar U_A$.

The sum is zero. The offset does not depend on $\sigma$, provided the bulk and interface calculations use the same ions, the same widths and the same cell volumes, and each bulk reference keeps the zero of energy in which its band edge was computed.

If the interface uses Gaussian ions while the bulk references use point ions, only the third change occurs. The offset is then wrong by

$$\delta=\Delta\bar U_B-\Delta\bar U_A .\tag{6}$$

The opposite mixture gives $-\delta$.

The error $\delta$ can also arise with Gaussian ions in both places. In a code that sets the mean to zero, the bulk mean is zero for either ion shape. A band edge computed with the original ions then seems to need no correction, although the interface lineup has changed. If the code's zero is the mean for point ions, $\Delta\bar U_A$ must be subtracted from $\epsilon_A$, and $\Delta\bar U_B$ from $\epsilon_B$, before they are combined with the Gaussian lineup. Codes differ on this point. If the zero is the mean for the code's own Gaussian cores, only the difference between (5) at the chosen $\sigma$ and (5) at the core width is to be subtracted; for a silicon core of width 0.44 bohr, (5) gives about 1 eV. If the zero includes the whole local pseudopotential, its short-range part enters too (see the end of part (g)).

## (f) Silicon and hafnia

**Evaluate the shifts and the mixing error for silicon (A) and cubic HfO$_2$ (B), with $\sigma=0.05$ nm for all ions.**

Take rough lattice constants of 0.543 nm for Si and 0.508 nm for HfO$_2$. The cubic cells have volumes of 0.1601 and 0.1311 nm$^3$. With valence charges 4 for Si, 4 for Hf and 6 for O, the total ion charges per cell are $8\times4=32$ and $4\times4+8\times6=64$.

For energies in eV, one factor $e$ in (5) is absorbed into the unit, and $e/\varepsilon_0=18.095$ V nm. Then

$$\Delta\bar U_{\rm Si}=\frac{18.095\times32\times0.05^2}{2\times0.1601}\ \text{eV}=4.52\ \text{eV}\quad(0.166\ \text{hartree}),$$

$$\Delta\bar U_{\rm HfO_2}=\frac{18.095\times64\times0.05^2}{2\times0.1311}\ \text{eV}=11.04\ \text{eV}.$$

The oxide shifts more because it has twice the ion charge in a smaller cell. The mixing error is $\delta=11.04-4.52=6.52$ eV, and with Gaussian ions at the interface only, it places the oxide valence band too high. Since $\delta\propto\sigma^2$ at equal widths, keeping it at 0.1 eV would require

$$\sigma=0.05\ \text{nm}\times\sqrt{0.1/6.52}=0.0062\ \text{nm}.$$

Using the same ions throughout, with the bulk references treated as in part (e), removes the error without such a narrow Gaussian.

A model stack tests the statement about the interface. Four cells of Si and four of HfO$_2$ stand between vacuum layers, and every atomic plane is neutralised by a fixed Gaussian electron layer of standard deviation 0.06 nm. Each layer keeps its own bulk lattice constant. The two differ by 7%, which is possible only in a planar-averaged model; a coherent interface cell would strain the oxide and change its volume (see part (g)). Poisson's equation for the planar-averaged charge is solved with point ions and with Gaussian ions. Relative to vacuum, the means over inner cells rise by 4.521 eV in Si and 11.042 eV in HfO$_2$, as (5) predicts.

The lineup $\bar U_{\rm HfO_2}-\bar U_{\rm Si}$ goes from $-9.39$ to $-2.87$ eV, a change of 6.52 eV. These two values can themselves be understood from (5). The electron layers carry the opposite charge, so their width $w$ contributes with the opposite sign, and the lineup is $\delta\,(\sigma_{\rm ion}^2-w^2)/(0.05\ \text{nm})^2$. For point ions this is $-1.44\,\delta=-9.39$ eV; for Gaussian ions it is $(1-1.44)\,\delta=-2.87$ eV. They describe the chosen electron layers, and are not predictions for a real interface. The numerical output lists the values in full.

## (g) Where the result stops applying

**Find what changes near a surface, when the ions vibrate, when the electrons respond, and in a real gate stack.**

*Surface.* In the outermost oxide cell of the model the shift is 10.99 eV, about 0.06 eV below the inner value. In the interior, the tails of $u$ that leave a cell are balanced by tails entering from its neighbours. At the surface the next plane, which would be Hf, is absent, and its tail is missing. For the smearing shift alone, the averaging window must lie several $\sigma$ inside the film and span a whole number of periods of the plane sequence (half a cubic cell, 0.254 nm, in the oxide). A window of another length picks up the oscillation of the shift between planes and can be off by more than 1 eV in this model. In a real film the window must also avoid the region where the surface or interface alters the electron density.

*Vibration.* Let an ion move rigidly with its electrons, with rms displacement $t$ along each axis. Its time-averaged charge is the original charge blurred by the distribution of displacements. Blurring a net charge $Qe$ adds $3Qt^2$ to its second moment, so (4) gives a shift $Qe^2t^2/2\varepsilon_0\Omega$, with the net charge $Q$ in place of $Z$. For nominal charges $+4$ and $-2$ and rough amplitudes of 0.006 nm for Hf and 0.008 nm for O,

$$\frac{18.095\,(16\times0.006^2-16\times0.008^2)}{2\times0.1311}\ \text{eV}=-0.03\ \text{eV}.$$

This is small mainly because the amplitudes are far below the 0.05 nm width used for the Gaussian ions: Hf alone gives $+0.04$ eV and O alone $-0.07$ eV. Their opposite signs reduce the sum further: because the cell is neutral, equal amplitudes would give exactly zero, so the result measures only the difference between two rough amplitudes. Electronic deformation during the motion is left out, so the nominal charges give the order of magnitude only. The estimate concerns the mean potential; the thermal shift of the band edges relative to it is a separate effect.

*Electron response.* Suppose the Gaussian ions are put into the Hamiltonian and the electrons are solved again. The cloud then spreads, and by (4), applied to negative charge, its spreading lowers the mean. For one hydrogen atom per cell, in a cell much larger than the atom,

$$\Delta\bar U_{\rm total}=\frac{e^2}{6\varepsilon_0\Omega}\left(3\sigma^2-\Delta\langle r^2\rangle_{\rm el}\right).$$

With $\sigma=0.05$ nm, $3\sigma^2$ is 2.68 bohr$^2$. Solving the radial equation gives $\langle r^2\rangle_{\rm el}=3.00$ bohr$^2$ for the point nucleus and 7.93 bohr$^2$ for the Gaussian one. The response is 1.84 times the ionic shift and of opposite sign, so the total mean falls instead of rising. The energy level also moves, from $-13.6$ to $-7.9$ eV. The ratio depends on $\sigma$, and the value found for hydrogen cannot be carried over to an oxide, but the example shows that fixed density is an essential condition. Equation (5) describes a change of reference potential, not a crystal made of Gaussian ions.

*Real stacks.* A gate oxide a few nanometres thick is comparable to the 2 nm film of the model. Real hafnia films are often amorphous or monoclinic, and a thin silicon oxide layer usually lies between them and the silicon. Band offsets at such interfaces are a few eV, so a mixing error of 6.5 eV would make the result useless. The width of 0.05 nm is a broad choice; at 0.02 nm the error would be $0.16\times6.52=1.0$ eV, still too large.

The cancellation in part (e) also assumes that the film and its bulk reference have the same density. If the film's volume per formula unit is 5% larger, its shift is 0.53 eV smaller, and this part no longer cancels in the offset. The bulk reference should therefore be calculated at the strain and density of the film.

The pseudopotential must match as well. If the Hf semicore electrons are treated explicitly, so that its ion charge is 12, the oxide shift becomes 16.6 eV instead of 11.0 eV at the same $\sigma$. A pseudopotential may also have a short-range local part beyond the Gaussian ion's potential. Its space integral divided by $\Omega$ is a further contribution to the mean, which (5) does not contain; if it is included in the reference potential, it must be included in both the bulk and the interface calculations.

## Calculated quantities

```
Checks in Hartree units
Gaussian sigma, single ion: 0.70 bohr
space integral, quadrature: 3.078761 hartree bohr^3
space integral, formula: 3.078761 hartree bohr^3
overlapping lattice: sigma (cube edge 1 bohr): 0.30 bohr
overlapping lattice: mean shift, summed: 0.565487 hartree
overlapping lattice: mean shift, formula: 0.565487 hartree
zero-mean cell: interstitial change, summed: -0.047124 hartree
zero-mean cell: interstitial change, formula: -0.047124 hartree
Gate stack inputs
e/eps0: 18.0951 V nm
Si lattice constant (rough): 0.543 nm
HfO2 lattice constant (rough): 0.508 nm
Si cell volume: 0.16010 nm^3
HfO2 cell volume: 0.13110 nm^3
Si ion charge per cell: 32 e
HfO2 ion charge per cell: 64 e
Gaussian sigma: 0.050 nm
model electron layer width: 0.060 nm
Gate stack results
Si mean shift, formula: 4.5209 eV
Si mean shift, formula: 0.16614 hartree
Si mean shift, supercell: 4.5209 eV
HfO2 mean shift, formula: 11.0423 eV
HfO2 mean shift, supercell: 11.0423 eV
model lineup HfO2 - Si, point ions: -9.3909 eV
model lineup HfO2 - Si, Gaussian ions: -2.8694 eV
offset error if ion shapes are mixed: 6.5215 eV
sigma for a mixing error of 0.1 eV: 0.00619 nm
Neglected effects
HfO2 shift change, volume 5% larger: -0.526 eV
HfO2 shift with Hf charge 12: 16.563 eV
shift in outermost HfO2 cell: 10.986 eV
rough vibration amplitude Hf: 0.006 nm
rough vibration amplitude O: 0.008 nm
thermal blur, nominal ions +4 and -2: -0.031 eV
H level, point nucleus: -13.605 eV
H level, Gaussian nucleus: -7.941 eV
H mean square radius, point nucleus: 3.000 bohr^2
H mean square radius, Gaussian nucleus: 7.926 bohr^2
H: share of shift cancelled by relaxation: 1.839
```
